# Link Cutoffs and the Limiting Conductance of a Hopping Network

A model oxide film with 512 localized states between two electrodes has a conductance of \(5.7\times10^{-10}\) S. One of its roughly 132,000 hopping links has conductance \(4.6\times10^{-10}\) S, and this value lies within about 20% of the film's conductance. Yet the path selected through it has a series resistance nine times that of the link. The link itself carries only about 4% of the current. Why does its conductance still give the scale, and when may the other links be ignored?

## What the setting controls

An electronic-structure calculation can supply site energies, transfer energies and reorganization energies for localized carriers. A hopping calculation turns them into a resistor network. Two choices then have to be made: which links are kept (the link cutoff), and whether to report the limiting link or the conductance of the full network.

Let S and D denote the electrodes and \(g_{ij}=g_{ji}>0\) the link conductances. There is no direct S–D link, and the network is connected. The limiting conductance is

\[
g_c=\max_{\text{S–D paths }P}\;\min_{(ij)\in P}g_{ij}.
\]

It is the weakest link of the path whose weakest link is strongest. The network conductance \(G\) is a different quantity, and the analysis below bounds their ratio.

## From electronic parameters to links

Take classical nuclear motion and weak transfer \(J=J_0e^{-r/a}\), where \(r\) is the hop distance and \(a\) the localization length. Along a coordinate \(q\), the energies with the electron on site \(i\) or \(j\) are

\[
U_i=\lambda q^2,\qquad U_j=\lambda(q-1)^2+\Delta,\qquad \Delta=E_j-E_i,
\]

with reorganization energy \(\lambda\). Their gap is \(X=U_j-U_i=\lambda(1-2q)+\Delta\). In equilibrium on \(U_i\), \(q\) is Gaussian with mean zero and variance \(kT/2\lambda\). Hence \(X\) has mean \(\lambda+\Delta\) and variance \(4\lambda^2(kT/2\lambda)=2\lambda kT\). The golden rule needs the probability density at \(X=0\):

\[
w_{ij}=\frac{2\pi}{\hbar}J^2\,\frac{e^{-(\lambda+\Delta)^2/4\lambda kT}}{\sqrt{4\pi\lambda kT}}
=\frac{J^2}{\hbar}\sqrt{\frac{\pi}{\lambda kT}}\;e^{-(\lambda+\Delta)^2/4\lambda kT}.
\]

Since \((\lambda+\Delta)^2-(\lambda-\Delta)^2=4\lambda\Delta\), the rates obey \(w_{ij}/w_{ji}=e^{-\Delta/kT}\).

Let each site hold at most one carrier, and treat occupations as independent (mean field). With a local electrochemical potential \(\mu_i\), the occupation satisfies \(f_i/(1-f_i)=e^{-(E_i-\mu_i)/kT}\). The ratio of backward to forward flow is then

\[
\frac{f_j(1-f_i)w_{ji}}{f_i(1-f_j)w_{ij}}
=e^{-(E_j-\mu_j)/kT}\,e^{(E_i-\mu_i)/kT}\,e^{(E_j-E_i)/kT}
=e^{-(\mu_i-\mu_j)/kT}.
\]

The site energies cancel, including any shift caused by the applied field. In equilibrium the two flows are equal, so \(\Gamma_{ij}=f_i(1-f_j)w_{ij}\) is symmetric. For a small difference the net particle flow is \(\Gamma_{ij}(\mu_i-\mu_j)/kT\). Multiplying by the charge magnitude \(e\), and using \(|\mu_i-\mu_j|=e|V_{ij}|\), gives

\[
g_{ij}=\frac{e^2}{kT}\Gamma_{ij}=g_0e^{-x_{ij}},\qquad
g_0=\frac{e^2}{kT}\frac{J_0^2}{\hbar}\sqrt{\frac{\pi}{\lambda kT}},
\]

\[
x_{ij}=\frac{2r_{ij}}{a}-\ln f_i-\ln(1-f_j)+\frac{(\lambda+E_j-E_i)^2}{4\lambda kT}.
\]

The last three terms are non-negative, so \(x_{ij}\ge2r_{ij}/a\). This inequality will turn a conductance cutoff into a distance cutoff. What follows for a general network needs only positive, symmetric links and does not depend on this rate law.

## Finding the limiting link

Sort the links from strong to weak. Start with every node as its own cluster, and accept a link only if it joins two different clusters. The accepted links form a spanning tree: they contain no loop and finally connect all nodes. If only \(g_c\) is wanted, stop when S and D first join.

The proof rests on a cut. Remove a tree link \(b\); the tree falls into two parts, A and B. No network link between A and B is stronger than \(b\). Suppose a stronger link \(h\) existed. It was examined before \(b\).

- If \(h\) was accepted, the tree has a second link between A and B, although removing \(b\) separated them.
- If \(h\) was rejected, its ends were already joined by accepted links. That connection had to cross from A to B before \(b\) was accepted, which is impossible for the same reason.

Now let \(b\) be the weakest link on the tree path from S to D. Removing it puts S in A and D in B. Every S–D path crosses from A to B somewhere, and so contains a link no stronger than \(b\). The tree path attains \(g_b\) as its minimum. Therefore \(g_b=g_c\). Equal conductances cause no difficulty: they may change the chosen path but not \(g_c\).

The tree is also a maximum spanning tree, meaning that its sum of link weights is largest. Among all maximum trees take one, \(T^*\), that shares the most links with the accepted tree \(T\). If they differ, choose \(b\) in \(T\) but not in \(T^*\), and form its cut in \(T\). The path in \(T^*\) between the ends of \(b\) crosses this cut at a link \(h\), which is not in \(T\) because \(b\) is the single \(T\) link across. The cut property gives \(h\le b\). Replacing \(h\) by \(b\) in \(T^*\) leaves a tree whose weight is no lower and which shares one more link with \(T\), a contradiction.

Conversely, every maximum tree has the cut property: if a stronger link crossed the cut of \(b\), exchanging the two would raise the weight. The S–D path in any maximum spanning tree thus maximizes the weakest link. Both \(g\) and \(\ln g\) may serve as weight, since the argument uses their order. The logarithm avoids numerical underflow.

## What the limiting link says about the network

Set the potentials \(v_S=1\) and \(v_D=0\). The network conductance is the minimum dissipation

\[
G=\min_v\sum_{i<j}g_{ij}(v_i-v_j)^2 .
\]

Setting the derivative with respect to an inner \(v_i\) to zero gives \(\sum_jg_{ij}(v_i-v_j)=0\), which is current conservation. The form is a sum of squares, so this stationary point is a minimum. Its value is the source current, because

\[
\sum_{i<j}g_{ij}(v_i-v_j)^2=\sum_i v_i\sum_jg_{ij}(v_i-v_j)=v_S I_S=G .
\]

Inner nodes drop out by current conservation, and the drain drops out because \(v_D=0\).

For a lower bound, omit every link except those on the tree path. This lowers the sum for each choice of \(v\), and hence its minimum. For an upper bound, use the trial potential \(v=1\) on A and \(v=0\) on B. Together,

\[
\frac{1}{\sum_{\rm path}1/g}\;\le\;G\;\le\;\sum_{\rm cut}g .
\]

With \(L\) links on the path, each at least \(g_c\), and \(M\) links across the cut, each at most \(g_c\),

\[
\frac{g_c}{L}\le G\le Mg_c .
\]

Links in series push \(G\) below \(g_c\), and paths in parallel push it above. The limiting link fixes the exponential scale of \(G\), and these two effects fix the prefactor.

The word "limiting" can be made precise. Keep the network and \(g_0\) fixed, and multiply all exponents by \(s\), so that \(g_{ij}=g_0e^{-sx_{ij}}\). The order of links, and with it the tree, is unchanged. Writing \(g_c=g_0e^{-sx_c}\),

\[
-\frac{1}{s}\ln\frac{G}{g_0}=x_c-\frac{1}{s}\ln\frac{G}{g_c},\qquad
-\ln L\le\ln\frac{G}{g_c}\le\ln M .
\]

The correction vanishes at least as fast as \(1/s\). If the limiting link is unique, every other term in the path sum and in the cut sum vanishes relative to that of the limiting link, so \(G/g_c\to1\). With ties this second limit can fail: two equal links in series give \(G=g_c/2\) for every \(s\).

Raising \(s\) widens the whole distribution of conductances. It is not the same as cooling, which leaves \(2r/a\) unchanged and eventually invalidates the classical rate.

## The example film

The film is 20 nm thick with a lateral area of \(16\times16\) nm², periodic in the lateral directions. Its 512 sites are placed at random at a density of \(10^{20}\) cm⁻³, and their energies are uniform within ±0.10 eV of the Fermi level. The other inputs are \(T=300\) K, \(a=0.40\) nm and \(J_0=0.10\) eV. Each electrode is one state at the Fermi level, extended over its plane and coupled to every site by the same link law.

The reorganization energy follows from moving a charge between two spheres of radius \(R_p=0.40\) nm in a medium whose slow polarization must rearrange:

\[
\lambda=\frac{e^2}{4\pi\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\left(\frac1{R_p}-\frac1R\right).
\]

With fast and static permittivities \(\varepsilon_\infty=6\) and \(\varepsilon_s=30\), and with \(R\) fixed at the mean spacing of 2.15 nm, \(\lambda=0.39\) eV.

The limiting link is 1.804 nm long and joins sites at \(0.0029\) and \(-0.0723\) eV. With \(kT=0.02585\) eV its exponent is

\[
x_c=\underbrace{9.02}_{2r/a}+\underbrace{0.75}_{-\ln f_i}+\underbrace{2.86}_{-\ln(1-f_j)}+\underbrace{2.47}_{\text{reorganization}}\approx15.1 .
\]

Distance contributes most, and the energy terms add six units. Their split depends on the direction in which the link is read (from \(j\) to \(i\) it is 0.06, 0.64 and 5.37), but their sum does not: it equals \(\lambda/4kT+\ln[4\cosh(E_i/2kT)\cosh(E_j/2kT)]+\Delta^2/4\lambda kT\). Of this, \(\lambda/4kT+\ln4=5.17\) is common to every link. Only the remainder, 0.9 here and up to about 3.5 across the film, depends on the sites, and it is this part that can make a shorter hop worse than a longer one. With \(g_0=1.66\times10^{-3}\) S,

\[
g_c=g_0e^{-15.09}=4.64\times10^{-10}\ {\rm S}.
\]

The full conductance comes from eliminating inner nodes one at a time. At node \(k\), current conservation gives \(v_k=\sum_jg_{jk}v_j/\sum_lg_{lk}\). Inserting this into the current from \(i\) to \(k\),

\[
g_{ik}(v_i-v_k)=\sum_j\frac{g_{ik}g_{jk}}{\sum_lg_{lk}}(v_i-v_j).
\]

Removing \(k\) thus adds \(g_{ik}g_{jk}/\sum_lg_{lk}\) to each link \(ij\). All terms are positive, so no digits are lost by subtraction even when conductances differ by many decades. The result is \(G=1.24\,g_c=5.7\times10^{-10}\) S, or a conductivity \(Gd/A=4.5\times10^{-4}\) S/cm for thickness \(d\) and area \(A\).

The tree path has 36 links and resistance \(9.1/g_c\). The path of least series resistance is a different one, found by a shortest-path search with \(1/g\) as length. It has 30 links and resistance \(8.0/g_c\), and it accepts a weakest link of \(0.47\,g_c\) in return for less resistance elsewhere. The whole network conducts \(1.24\times8.0\approx9.9\) times better than this best single path. The closeness of \(G\) to \(g_c\) is therefore a compensation: series resistance along the best path costs a factor of 8.0, and parallel conduction returns a factor of 9.9.

The bounds show the same competition. The path gives \(G\ge0.11\,g_c\), and the cut gives \(G\le8.9\,g_c\). The cut has 53,504 links, but most are so weak that their sum is only 8.9 times the strongest.

Scaling the exponents separates the two effects:

| \(s\) | path bound\(/g_c\) | \(G/g_c\) | cut bound\(/g_c\) |
|---:|---:|---:|---:|
| 1 | 0.110 | 1.235 | 8.908 |
| 2 | 0.179 | 0.614 | 2.753 |
| 4 | 0.290 | 0.484 | 1.320 |
| 8 | 0.442 | 0.489 | 1.031 |
| 16 | 0.618 | 0.622 | 1.001 |
| 32 | 0.818 | 0.818 | 1.000 |

The approach to one is not monotonic. Parallel conduction fades first, which takes \(G\) below \(g_c\); the series resistance of other weak links on the path fades later. At \(s=32\) the path bound equals \(G\) to the digits shown, so the links off the tree path no longer add noticeably to the conductance. Its other links still add \(1/0.818-1\approx0.22\) of the limiting link's resistance. The exponent converges sooner: \(-\ln(G/g_0)/s\) is 14.88 at \(s=1\), 15.33 at \(s=2\) and 15.10 at \(s=32\), within 2% at every \(s\) in the table though not monotonic, against \(x_c=15.09\).

## Choosing the cutoff

**For \(g_c\) alone,** a conductance cutoff at or below \(g_c\) changes nothing, while a cutoff above it disconnects the electrodes. A distance cutoff \(r_{\max}\) can be judged after the run. Let \(x_c'\) be the exponent found with it. Every dropped link has \(x>2r_{\max}/a\). If

\[
r_{\max}\ge\frac{a\,x_c'}{2},
\]

every dropped link is weaker than the limiting link found, so no path using one can do better, and the result is that of the full network. For this film the condition is \(r_{\max}\ge0.40\times15.09/2=3.0\) nm. The limiting hop itself is only 1.8 nm long; a cutoff chosen from hop length alone would lack this guarantee.

**For \(G\),** the sum of many weak links matters. Let \(G_\theta\) be the conductance after dropping all links below \(\theta\), with S and D still connected. Each connected inner potential is a weighted average of its neighbours' potentials, so it lies between 0 and 1; isolated parts may be assigned any constant in that range. Using these potentials as a trial for the full network gives

\[
0\le G-G_\theta\le\sum_{\rm dropped}g .
\]

Divide the dropped sum by \(G_\theta\) to bound the loss relative to the computed value. If \(K\) links are dropped, their sum is at most \(K\theta\). Provided \(\theta\le g_c\), the tree path survives, so \(G_\theta\) is at least the path bound. For a 1% loss in this film, taking \(K\) as all 131,840 links, it is enough that

\[
\theta\le\frac{0.01\times0.11\,g_c}{131{,}840}\approx8\times10^{-9}g_c .
\]

This corresponds to \(x\approx15.1+18.6=33.7\). Keeping all links up to \(33.7\,a/2\approx6.7\) nm therefore suffices. The estimate is cautious because it gives every dropped link the largest allowed value. Summing the actual dropped conductances can justify a shorter cutoff.

**Reporting \(g_c\) or \(G\).** Use \(g_c\) to estimate a large exponent. The limiting link is a bottleneck for the current only when the exponents are very widely spread: in the example film it carries about 4% of the current, and removing it lowers \(G\) by 0.4% while lowering \(g_c\) by 38%. Use \(G\) for a conductivity or its prefactor. Placing \(m\) identical, separate films side by side multiplies \(G\) by \(m\) but leaves \(g_c\) unchanged, so \(g_cd/A\) is not a material conductivity. \(Gd/A\) also depends on thickness at this size: averages over a few random films give about 6.0, 4.3, 3.9 and \(3.7\times10^{-4}\) S/cm for 10, 20, 40 and 60 nm. The ratio \(G/g_c\) depends on shape as well: its geometric mean rises from about 2 to about 3.6 when the lateral side grows from 16 to 24 nm.

Ten random films with the same inputs, including the one above, give \(G/g_c\) from 1.2 to 5.0; the example lies at the low end. The standard deviation is 0.45 for \(\ln g_c\) and 0.21 for \(\ln G\). In this set the limiting link is the more variable of the two, and a single film's agreement between \(G\) and \(g_c\) should not be used as a calibration.

## Amorphous TiO₂ and the limits of the model

The inputs are rough values for a strongly defective amorphous TiO₂ film with small-polaron hopping. The site density is high, and a nearly stoichiometric film would have far fewer such states. If the density fell tenfold and the limiting distance grew with the mean spacing, by 2.15, the distance exponent would rise from 9.0 to 19.4. At fixed energies and \(\lambda\), this alone would multiply \(g_c\) by about \(3\times10^{-5}\). The calculated conductivity is therefore an example for one assumed density, not a prediction for TiO₂ films in general. A device bias can also break the small-signal assumption: 1 V across 20 nm is 0.5 MV/cm. A total drop well below \(kT/e=26\) mV, or 0.013 MV/cm, keeps every link ohmic. Larger drops can remain nearly ohmic if they are shared among links, but this calculation does not determine how far.

Other omissions were sized on the same film, changing one at a time:

- Letting \(\lambda\) vary with hop distance, with \(R\) no smaller than \(2R_p\), multiplies \(g_c\) by 1.20 and \(G\) by 1.10.
- The Coulomb energy at the mean spacing is 0.022 eV. One set of random site shifts with this standard deviation multiplies \(g_c\) by 0.73 and \(G\) by 0.90. Correlated Coulomb motion is not included.
- Weakening all electrode links tenfold multiplies \(g_c\) by 0.62 but \(G\) by only 0.95. In this film the limiting link exaggerates the sensitivity to the contacts. In a film whose limiting link stays the same when the contacts weaken, \(g_c\) misses their effect on \(G\) altogether.
- Capping the distance-dependent rate prefactor at the frequency of a 0.10 eV phonon, \(2.4\times10^{13}\) Hz, changes neither result to four digits. The cap acts only below about 0.5 nm, where links are strong.

Quantum nuclear motion is a larger correction. For equal site energies, let \(H_1\) and \(H_2\) be the oscillator Hamiltonians before and after the hop. Shifting the golden-rule time integral by \(-i\hbar/2kT\) puts its largest integrand at the thermal overlap

\[
\frac{{\rm Tr}\left(e^{-H_1/2kT}e^{-H_2/2kT}\right)}{{\rm Tr}\,e^{-H_1/kT}},
\]

which replaces \(e^{-\lambda/4kT}\). Evaluated with matrices of 90 oscillator levels for a single 0.10 eV mode, it is 2.4 times the classical factor. This sizes only the barrier term. A saddle-point estimate of the prefactor adds a further factor of about 1.3, and the full rate depends on how the vibrational lines are broadened: with 5–30% of \(\lambda\) placed in slow classical modes, it is 4.5 to 2.3 times the classical rate for equal site energies and about 2.1 to 2.3 times for an energy difference of 0.075 eV.

Band conduction is small under the stated assumptions. For a band edge 0.6 eV above the Fermi level, mobility \(\mu_b=1\) cm²/Vs and an effective mass of three electron masses, \(e\mu_bN_ce^{-0.6\,{\rm eV}/kT}\) is \(1.7\times10^{-9}\) S/cm, where \(N_c\) is the effective band density of states. This is \(4\times10^{-6}\) of the hopping conductivity. The comparison rests on \(a=0.40\) nm, which for a 0.6 eV depth corresponds to a tunnelling mass of only 0.4 electron masses. With three electron masses, \(a=\hbar/\sqrt{2m\,(0.6\ {\rm eV})}\approx0.145\) nm; keeping the other inputs, the hopping conductivity falls to about \(3\times10^{-11}\) S/cm and band conduction would exceed it about sixtyfold. A band edge closer to the Fermi level would raise it exponentially. Direct tunnelling between the electrodes carries the factor \(e^{-2d/a}=e^{-100}\) and is negligible at this thickness.
